# Film thickness that bends an equally stiff substrate most

## Problem

A crystalline film of thickness $f$ is grown on a substrate of fixed thickness $s$. Both have the same biaxial modulus $M=E/(1-\nu)$, where $E$ is Young's modulus and $\nu$ is Poisson's ratio. If the film were detached, its in-plane lattice would be longer than the substrate's by a strain $e_m$, equal in all in-plane directions. This mismatch stays fixed as the film thickens, and the bond is coherent: no dislocations relieve the strain.

The plate is free of external forces. It bends into a shallow spherical cap of curvature $k$, positive when the film side is convex.

1. Estimate by scaling the film thickness at which $|k|$ is largest.
2. Find that thickness and the largest curvature within linear plate theory, without assuming a thin film.
3. Evaluate the result for a silicon carbide wafer and examine what could spoil it.

## First estimate by scaling

Consider first a film much thinner than the substrate. The substrate hardly yields, so the film carries a force per unit width of order $Me_mf$. Its lever arm is of order $s$, which gives a bending moment of order $Me_mfs$. The bending rigidity is of order $Ms^3$. Hence

$$k\sim \frac{Me_mfs}{Ms^3}=\frac{e_mf}{s^2}\qquad (f\ll s).$$

For a film much thicker than the substrate, the roles are exchanged. The substrate is the strained layer, the moment is again of order $Me_mfs$, but the rigidity is of order $Mf^3$:

$$k\sim\frac{e_ms}{f^2}\qquad (f\gg s).$$

The first expression rises with $f$ and the second falls. They meet at $f\sim s$, where $k\sim e_m/s$. Scaling therefore predicts a maximum at comparable thicknesses, but cannot supply the numerical factor.

## Exact solution

Let $h=f+s$, and measure height $z$ from the mid-plane of the whole stack towards the film. The substrate occupies $-h/2<z<h/2-f$ and the film $h/2-f<z<h/2$. Strain is measured from the stress-free substrate, and tensile stress is positive.

Away from the plate's edge, lines normal to the plate stay straight and normal, so the in-plane strain is

$$e(z)=e_0+kz.$$

The stress is $Me(z)$ in the substrate and $M[e(z)-e_m]$ in the film.

**Force balance.** The net in-plane force vanishes. Since $\int_{-h/2}^{h/2}z\,dz=0$,

$$M(e_0h-e_mf)=0,\qquad e_0=\frac{e_mf}{h}.$$

**Moment balance.** The net moment also vanishes. The term in $e_0$ drops out by symmetry, leaving

$$k\int_{-h/2}^{h/2}z^2dz=e_m\int_{h/2-f}^{h/2}z\,dz.$$

The left integral is $h^3/12$. The right one is

$$\frac12\left[\frac{h^2}{4}-\left(\frac h2-f\right)^2\right]=\frac{f(h-f)}2=\frac{fs}{2}.$$

Therefore

$$k=\frac{6e_mfs}{(f+s)^3}.$$

**Maximum.** At fixed $s$ and $e_m$,

$$\frac{dk}{df}=6e_ms\,\frac{(f+s)^3-3f(f+s)^2}{(f+s)^6}
=\frac{6e_ms(s-2f)}{(f+s)^4}.$$

For $e_m>0$ this is positive below $f=s/2$ and negative above it. The maximum is therefore unique, and

$$f=\frac s2,\qquad k_{\max}=\frac{6e_m(s/2)s}{(3s/2)^3}=\frac{8e_m}{9s}.$$

For $e_m<0$ the curvature changes sign, and the same argument applies to $|k|$. Numerical minimization of the elastic energy of the two layers, which does not use the curvature formula, gives $f/s=0.50000$ and $ks/e_m=0.888889$ at the peak.

### Why the bending reverses

The stress at the free film surface, $z=h/2$, is

$$S=M\left(e_0+\frac{kh}{2}-e_m\right)
=Me_m\left(\frac fh+\frac{3fs}{h^2}-1\right).$$

Using $f/h-1=-s/h$ and then $h=f+s$,

$$S=\frac{Me_ms(3f-h)}{h^2}=\frac{Me_ms(2f-s)}{h^2}.$$

A new coherent layer of thickness $df$ arrives with this stress. Its force $S\,df$ acts at distance $h/2$ from the mid-plane. The plate must bend to balance the moment:

$$\frac{Mh^3}{12}\,dk=-\frac h2S\,df,\qquad
\frac{dk}{df}=-\frac{6S}{Mh^2}.$$

For $e_m>0$, early layers are compressed and increase the convex bending. At $f=s/2$ the surface has stretched to the film's natural length, so the next layer is stress-free and leaves the curvature unchanged. Later layers arrive in tension and reduce it.

## Comparison of the two

Scaling gave $f\sim s$ and $k\sim e_m/s$; the exact values are $s/2$ and $0.889\,e_m/s$. The estimate has the right order, but the factor of two in thickness needed the full balance.

The exact formula also supplies the factors in the two limits: $6e_mf/s^2$ for a thin film and $6e_ms/f^2$ for a thick one. These curves cross at $f=s$, at height $6e_m/s$. The exact curvature there is $6e_m/(8s)$, eight times smaller, so extending the limiting formulas to their crossing gives a poor height.

What is held fixed matters. If the total thickness $h$ is fixed instead, $k=6e_mf(h-f)/h^3$. Its derivative is proportional to $h-2f$, and the maximum lies at $f=h/2$, which means $f=s$.

## A silicon carbide wafer

Take a lightly doped 4H-SiC drift layer on a heavily nitrogen-doped 4H-SiC substrate. Rough inputs are $s=350$ µm, $e_m=5\times10^{-5}$, $M=600$ GPa, $\nu=0.20$ and a wafer radius $R=50$ mm. The peak lies at $f=175$ µm, with

$$k_{\max}=\frac{8(5\times10^{-5})}{9(350\times10^{-6}\,\mathrm m)}
=0.127\ \mathrm{m^{-1}}.$$

The radius of curvature is 7.9 m. The bow, the height of the centre above the rim, is $kR^2/2=159$ µm.

| Film (µm) | Exact $k$ (m⁻¹) | Thin-film $k$ (m⁻¹) |
|---:|---:|---:|
| 10 | 0.0225 | 0.0245 |
| 100 | 0.115 | 0.245 |
| 175 | 0.127 | 0.429 |
| 250 | 0.122 | 0.612 |
| 700 | 0.063 | 1.714 |

The thin-film formula exceeds the exact one by the factor $(1+f/s)^3$: about 1.09 at 10 µm, but 3.375 at the peak. The maximum is broad. At 100 µm the curvature is only about 9% below it.

At the peak, $e_0=e_m/3$ and $k=8e_m/(9s)$. The interface is at $z=s/4$, where the total strain is $(1/3+2/9)e_m=5e_m/9$. With $Me_m=30$ MPa, the stress is therefore $+16.7$ MPa on the substrate side and $(5/9-1)\times30=-13.3$ MPa on the film side. At the substrate's back, $z=-3s/4$, it is $(1/3-2/3)\times30=-10$ MPa. The film surface is stress-free.

A drift layer this thick belongs to devices for very high voltages; a device for about 1 kV needs roughly 10 µm, far below the peak. The mismatch depends on doping and is the least certain input, but the curvature is simply proportional to it. Equal stiffness is a good approximation for two layers of the same crystal. Making the film 1% stiffer moves the optimum ratio to 0.498 and raises the peak curvature by 0.2%. An assumed 1% difference in thermal expansion, with a coefficient of $4\times10^{-6}$ K⁻¹ and heating by 150 K in use, changes the mismatch by $6\times10^{-6}$, or 12%. This alters the height of the peak, not its position. Over the roughly 1600 K between growth and room temperature, the same assumed difference would give about $6\times10^{-5}$, more than $e_m$ itself. The mismatch during growth can therefore differ greatly from the room-temperature value. A 4° off-cut mixes the mismatch along the crystal axis into one in-plane direction with weight $\sin^2 4^\circ=0.005$, a small correction if the two mismatches are comparable.

## Finite deflection

A flat disc cannot become a spherical cap without stretching. For radial displacement $u$, the additional strains are $e_r=u'+k^2r^2/2$ and $e_t=u/r$. Eliminating $u$ gives $e_r-(re_t)'=k^2r^2/2$. Radial equilibrium requires $\sigma_t=(r\sigma_r)'$, and the free edge requires $\sigma_r(R)=0$. The trial form

$$\sigma_r=A(R^2-r^2),\qquad \sigma_t=A(R^2-3r^2)$$

meets both requirements. With Hooke's law the strain condition becomes $\sigma_r-(r\sigma_t)'=8Ar^2=Ek^2r^2/2$, so $A=Ek^2/16$. Integrating the energy density $(\sigma_r^2+\sigma_t^2-2\nu\sigma_r\sigma_t)/(2E)$ over the disc gives a stretching energy $\pi Ehk^4R^6/384$.

Because the stiffness is uniform, bending and stretching energies separate. If $k_0$ is the linear curvature, the bending energy is $\pi R^2Mh^3(k-k_0)^2/12$. Setting the derivative of the sum to zero, with $M=E/(1-\nu)$, gives

$$k-k_0=-\frac{(1-\nu)k^3R^4}{16h^2}.$$

This is an estimate, because the shape is constrained to be spherical. Here $k_0R^2/h=0.605$, and the curvature at 175 µm falls by 1.7% to 0.125 m⁻¹. The correction weakens as $h$ grows, so the optimum moves to a slightly thicker film, 178 µm. The spherical constraint understates the effect. If the axisymmetric shape is left free, the curvature is no longer uniform: the bow falls by 2.5% and the curvature at the centre by 3.7%, and their maxima move to about 180 µm and 182 µm.

## If dislocations relieve the mismatch

The most serious assumption is coherence. Suppose two crossed arrays of edge dislocations, each with $n$ lines per unit length and Burgers vector length $b$ in the interface, reduce the mismatch to $e_r=e_m-nb$. An isotropic estimate of the energy per length of line, with shear modulus $\mu$, is

$$W=\frac{\mu b^2}{4\pi(1-\nu)}L,\qquad L=\ln\frac fb+1,$$

where the added 1 is a rough allowance for the core.

First let the substrate be held flat and unstretched while the dislocations equilibrate. The energy per area is $Mf(e_m-nb)^2+2nW$. Its minimum over $n$ gives $e_r=W/(Mfb)$. With $M=2\mu(1+\nu)/(1-\nu)$,

$$e_r=\frac{bL}{8\pi(1+\nu)f}.$$

For $b=0.31$ nm, $e_r$ equals $e_m$ at $f=2.0$ µm. Thicker films can lower their energy by forming dislocations. At 175 µm the formula gives a residual mismatch of $8.4\times10^{-7}$ and, after release with the dislocations frozen, a curvature of 0.0021 m⁻¹.

Both values are too high, because the formula treats each line as if it were alone. Removing nearly all the mismatch takes lines only $b/e_m\approx6$ µm apart, and beyond about that distance the varying parts of their stress fields cancel. In a thick film the spacing, not $f$, therefore limits the logarithm. Sum the fields of a regular array of spacing $p$, with the core term chosen so that a lone line still gives $\ln(f/b)+1$, and minimize over $n$. For $f\gg p$ this replaces $L$ by $\ln[p/(4\pi b)]-1/2\approx6.9$, against 14.2 for the lone line at 175 µm. Both values are roughly halved, to $4\times10^{-7}$ and 0.001 m⁻¹.

For this held substrate the lone-line formula puts the largest curvature, 0.0053 m⁻¹, at 10.5 µm. That peak comes from letting $L$ keep growing with $f$. With the array summed, the curvature is largest near 2 µm, where dislocations first become favourable, at about 0.005 m⁻¹, and falls for thicker films.

If the plate is free to bend during relaxation, bending itself removes part of the driving energy. Subtracting the energy released by uniform stretching and by bending, the elastic energy per area is

$$Me_r^2\left(f-\frac{f^2}{h}-\frac{3f^2s^2}{h^3}\right)
=Me_r^2\,\frac{fs(s^2-fs+f^2)}{h^3}.$$

Balancing this against the line energy as before, and inserting the resulting $e_r$ in the curvature formula, gives

$$k=\frac{6W}{Mb\,(s^2-fs+f^2)}.$$

The denominator is smallest at $f=s/2$, so for constant $W$ there is a maximum at half thickness. In thick films $W$ is nearly constant, because the line spacing sets the logarithm. At $f=s/2$ the elastic energy is $2/9$ of the held value, so the residual mismatch and curvature are about $9/2$ times larger than with the substrate held. With the array summed this gives $k\approx0.005$ m⁻¹, more than 20 times below the coherent result. The maximum is only a local one: the curvature near 2 µm is about as large.

The coherent peak height thus applies to a 175 µm film only if dislocations form or move too slowly to relieve the mismatch. With partial relaxation, both the height and the position of the peak depend on how the wafer was held and on its thermal history. Two equal crossed arrays in an isotropic solid are also an idealization: an off-cut 4H-SiC wafer need not relax equally in both in-plane directions, and the bent shape is then not a spherical cap.

## Numbers as computed

```
INPUTS (rough typical values, 4H-SiC on 4H-SiC)
substrate thickness: 350 um
mismatch strain: 5.0e-05
biaxial modulus: 600 GPa; Poisson ratio: 0.20
wafer diameter: 100 mm
Burgers vector length: 0.31 nm
CURVATURE AGAINST FILM THICKNESS: full formula, thin-film formula
film  10 um: 0.0225 1/m, 0.0245 1/m
film  50 um: 0.0820 1/m, 0.1224 1/m
film 100 um: 0.1152 1/m, 0.2449 1/m
film 175 um: 0.1270 1/m, 0.4286 1/m
film 250 um: 0.1215 1/m, 0.6122 1/m
film 350 um: 0.1071 1/m, 0.8571 1/m
film 700 um: 0.0635 1/m, 1.7143 1/m
PEAK
film/substrate ratio from energy minimization: 0.50000
k s / e_m at peak: 0.888889
film thickness at peak: 175.0 um
peak curvature: 0.1270 1/m
radius of curvature: 7.875 m
bow k R^2/2: 158.7 um
thin-film formula / full formula: 3.375
ratio at peak for fixed total thickness: 1.0000
stress scale M e_m: 30.00 MPa
stress, film surface: 0.00 MPa
stress, film at interface: -13.33 MPa
stress, substrate at interface: 16.67 MPa
stress, substrate back: -10.00 MPa
NEGLECTED EFFECTS
film 1% stiffer: peak ratio 0.4978
film 1% stiffer: peak curvature change 0.184 %
deflection parameter k R^2/h (linear): 0.605
finite-deflection curvature at same film: 0.1248 1/m
finite-deflection change: -1.73 %
finite-deflection peak film thickness: 178.1 um
assumed thermal expansion: 4.0e-06 1/K
assumed expansion difference: 1 %
heating in use: 150 K
thermal change of mismatch strain: 6.0e-06
thermal change / mismatch: 12.0 %
off-cut 4 deg, squared sine: 0.00487
critical thickness for dislocations: 2.01 um
equilibrium residual strain at 175 um: 8.37e-07
relaxed curvature at 175 um: 0.00212 1/m
relaxed-film peak thickness: 10.51 um
relaxed-film curvature there: 0.00527 1/m
```
